# Quadratic Electron-Density Enhancement of Donor Diffusion in Germanium

**Result.** Let substitutional donors D⁺ in germanium be immobile except when bound to a vacancy in the pair (DV)⁻. With vacancies at equilibrium and nondegenerate carriers, a tagged donor in a uniformly doped crystal has the diffusivity

\[
D^*(n)=D_i\left(\frac{n}{n_i}\right)^2 ,
\]

where \(n\) is the electron density, \(n_i\) its intrinsic value and \(D_i\) the diffusivity at \(n=n_i\). When donors spread down their own density gradient, \(n\) varies in space and the law gains a factor:

\[
D_{\rm chem}=D_i\left(\frac{n}{n_i}\right)^2 h,\qquad
h=1+\frac{C}{\sqrt{C^2+4n_i^2}} .
\]

Here \(C\) is the density of unpaired D⁺. Since \(h\) runs from 1 to 2, the purely quadratic law belongs to the tracer; the chemical diffusivity follows it up to this bounded factor.

## 1. The simplest case: a uniform crystal at equilibrium

The charge of the mobile pair is an input. The pair forms by

\[
\mathrm{D^+ + V^{2-}\rightleftharpoons (DV)^-} .
\]

I assume Boltzmann statistics for electrons and holes, fully ionized donors, dilute vacancies and pairs, and a fixed temperature. The Fermi level \(E_F\) is measured from its intrinsic position \(E_i\), so

\[
n=n_i\,e^{(E_F-E_i)/kT}.
\]

**Vacancies.** Let \(G_V\) be the free energy needed to form V²⁻ at a given site when \(E_F=E_i\). The vacancy takes two electrons from the electron gas. Raising the Fermi level makes these electrons cheaper to give up, so the cost becomes \(G_V-2(E_F-E_i)\).

The number of ways to place \(N_V\) vacancies on \(N_s\) sites is \(\binom{N_s}{N_V}\). By Stirling's formula,

\[
\frac{\partial}{\partial N_V}\ln\binom{N_s}{N_V}=\ln\frac{N_s-N_V}{N_V}\approx\ln\frac{N}{C_V},
\]

with \(N\) the site density and \(C_V\) the density of free V²⁻. At the minimum of the free energy, adding one vacancy costs nothing:

\[
G_V-2(E_F-E_i)-kT\ln\frac{N}{C_V}=0 .
\]

Solving for \(C_V\) gives

\[
C_V=C_{Vi}\left(\frac{n}{n_i}\right)^2,\qquad C_{Vi}=N e^{-G_V/kT}.
\]

**Pairs.** Binding a vacancy next to a donor gains \(G_b\). Each donor offers \(Z=4\) neighbour sites. Adding a pair changes the configurational entropy by \(k\ln(ZC/C_p)\), where \(C_p\) is the pair density; removing the free vacancy changes it by \(-k\ln(N/C_V)\). Equilibrium therefore requires

\[
-G_b-kT\ln\frac{ZC}{C_p}+kT\ln\frac{N}{C_V}=0 .
\]

The logarithms combine to \(\ln[NC_p/(ZCC_V)]=G_b/kT\), hence

\[
C_p=K\,C\,C_V,\qquad K=\frac{Z}{N}e^{G_b/kT}.
\]

Inserting \(C_V\) gives the number of pairs per unpaired donor,

\[
r\equiv\frac{C_p}{C}=r_i\left(\frac{n}{n_i}\right)^2,\qquad
r_i=KC_{Vi}=Z e^{-(G_V-G_b)/kT}.
\]

**Why two, when the pair carries one negative charge?** The comparison is with D⁺, not with a neutral object. Going from charge \(+1\) to charge \(-1\) takes two electrons. For a pair of charge \(q\), the change takes \(1-q\) electrons, and the same argument gives

\[
\frac{C_p}{C}\propto n^{\,1-q}.
\]

A neutral pair gives a linear law and a positive pair gives no dependence on \(n\).

**Check on a closed system.** Minimizing the counted free energy of a closed neutral crystal, with the electron density left to adjust itself, gives exponents 2.0000, 1.0000 and zero to four decimals for \(q=-1,0,+1\). This tests the mass-action steps at finite doping.

At the highest doping, \(5\times10^{25}\ \mathrm{m^{-3}}\), the closed system has \(n/n_i=5.188\), while neutrality with donors alone gives 5.193. The difference is the charge held by pairs and vacancies. Turning a donor into a pair removes two positive charges, and each free vacancy adds two negative ones. These terms are small here and are dropped from the closed formulas below.

## 2. Let the pair move: tracer diffusion

Tag a few donors in a crystal whose total doping is uniform. Their distribution may vary in space while \(n\) does not, so there is no electric field.

Let \(c_s\) and \(c_p\) be the tagged donors at rest and in pairs. A resting donor captures a vacancy at rate \(a\), and a pair dissociates at rate \(b\). The pair has long-range diffusivity \(D_p\), taken independent of \(n\). Then

\[
\dot c_s=-a c_s+b c_p,\qquad
\dot c_p=a c_s-b c_p+D_p\nabla^2c_p .
\]

At uniform equilibrium \(ac_s=bc_p\), so \(a=br\). For a density wave of wavenumber \(k\) decaying as \(e^{-\gamma t}\), \(\nabla^2\) becomes \(-k^2\), and the two equations have a nonzero solution if

\[
(\gamma-a)(\gamma-b-D_pk^2)-ab=0 .
\]

Expanding the product, the terms \(ab\) cancel:

\[
\gamma^2-\gamma(a+b+D_pk^2)+aD_pk^2=0 .
\]

The slow root is small compared with \(a+b+D_pk^2\) when \(r\ll1\), so \(\gamma^2\) may be dropped. Dividing by \(k^2\) and putting \(a=br\),

\[
\frac{\gamma}{k^2}\approx\frac{D_p r}{1+r+k^2\lambda^2},\qquad
\lambda=\sqrt{\frac{D_p}{b}} .
\]

The length \(\lambda\) is the scale of the distance a pair covers before it dissociates.

**Long waves.** For \(k\lambda\ll1\) and \(r\ll1\) the decay is ordinary diffusion with

\[
D^*=D_p r=D_i\left(\frac{n}{n_i}\right)^2,\qquad D_i=D_pr_i .
\]

The rate \(b\) has dropped out. Faster dissociation shortens each journey, but detailed balance makes journeys correspondingly more frequent.

**Short waves.** At \(k\lambda=1\) and \(r\ll1\) the formula gives half of \(D^*\). Diagonalizing the two-state walk gives \(0.5000\,D_i\) at \(n=n_i\). A profile that varies over a distance comparable with \(\lambda\) thus does not obey a local diffusion law.

## 3. Let the doping vary: chemical diffusion

Now \(n\) varies in space, and with it the electrostatic potential \(\phi\). The electrons are in equilibrium, so \(n=n_ie^{e\phi/kT}\), with \(\phi=0\) where \(n=n_i\), and

\[
\nabla\!\left(\frac{e\phi}{kT}\right)=\nabla\ln n .
\]

A species of charge \(qe\) has a diffusion flux and, by the Einstein relation, a drift flux. For \(q=-1\),

\[
J=-D_p\left(\nabla C_p-C_p\nabla\ln n\right)
 =-D_p\,n\,\nabla\!\left(\frac{C_p}{n}\right).
\]

The second form follows from the quotient rule. If pairing is fast and vacancies are at local equilibrium, \(C_p/n=r_iCn/n_i^2\). Therefore

\[
J=-D_i\frac{n}{n_i^2}\nabla(nC)
 =-D_i\left(\frac{n}{n_i}\right)^2\left(\nabla C+C\nabla\ln n\right).
\]

**What the field does.** Suppose the surface is the heavily doped side. There \(n\) and \(\phi\) are high, so the field pulls negative pairs back toward the surface. By itself it slows the inward flux.

The pair gradient does the opposite. Since \(C_p\propto Cn^2\), the relative gradient of pairs is \(\nabla\ln C+2\nabla\ln n\). Drift subtracts one \(\nabla\ln n\), and one remains. The enhancement is the net result of a steeper pair gradient and an opposing field.

**Equilibrium limit.** The flux vanishes when \(nC\) is constant, or \(C\propto e^{-e\phi/kT}\). This is the Boltzmann distribution of positive donors, as it must be, although the moving object is negative.

**Other pair charges.** The flux of a pair of charge \(q\) is \(-D_p n^{-q}\nabla(C_pn^q)\). With \(C_p=r_iC(n/n_i)^{1-q}\), the product \(C_pn^q\) is again proportional to \(Cn\), so

\[
J=-D_pr_i\left(\frac{n}{n_i}\right)^{1-q}(\nabla C+C\nabla\ln n).
\]

The pair charge sets the power of \(n\), while the bracket is common to all \(q\).

**Closing the equation.** Neglecting the small charge of pairs and vacancies, local neutrality reads \(n-p=C\), with hole density \(p=n_i^2/n\). Multiplying by \(n\) gives \(n^2-Cn-n_i^2=0\), whose positive root is

\[
n=\frac{C+\sqrt{C^2+4n_i^2}}{2}.
\]

From \(p=n-C\) it follows that \(n+p=\sqrt{C^2+4n_i^2}\). Differentiating the neutrality condition,

\[
\left(1+\frac{n_i^2}{n^2}\right)dn=dC
\quad\Rightarrow\quad
\frac{dn}{dC}=\frac{n}{n+p}.
\]

Thus \(C\nabla\ln n=(C/n)(dn/dC)\nabla C=[C/(n+p)]\nabla C\), and \(J=-D_{\rm chem}\nabla C\) with

\[
D_{\rm chem}=D_i\left(\frac{n}{n_i}\right)^2
\left(1+\frac{C}{\sqrt{C^2+4n_i^2}}\right).
\]

**Light doping.** For \(C\ll n_i\), \(n/n_i\approx1+C/(2n_i)\) and \(h\approx1+C/(2n_i)\). The square contributes \(C/n_i\) and \(h\) another half of it:

\[
D_{\rm chem}\approx D_i\left(1+\frac{3C}{2n_i}\right).
\]

**Heavy doping.** For \(C\gg n_i\), \(n^2\approx C^2+2n_i^2\) and \(h\approx2-2n_i^2/C^2\). Multiplying and keeping the first correction,

\[
D_{\rm chem}\approx2D_i\left(\frac{C^2}{n_i^2}+1\right).
\]

The leading term is quadratic in the donor density, with twice the tracer coefficient.

## 4. Numbers for one model crystal

These are round model parameters; no particular donor is named. Boltzmann statistics are kept at all densities as part of the model, although they are no longer accurate for real germanium at the highest one (Section 6). Take \(T=1000\) K, \(n_i=10^{25}\ \mathrm{m^{-3}}\), \(N=4\times10^{28}\ \mathrm{m^{-3}}\), \(G_V=1.6\) eV, \(G_b=0.5\) eV and \(D_p=10^{-13}\ \mathrm{m^2/s}\). With \(kT=0.08617\) eV,

\[
r_i=4\,e^{-1.1/0.08617}=1.144\times10^{-5},
\]

\[
D_i=10^{-13}\times1.144\times10^{-5}
=1.144\times10^{-18}\ \mathrm{m^2/s}.
\]

At \(C=5\times10^{25}\ \mathrm{m^{-3}}\),

\[
\frac{n}{n_i}=\frac{5+\sqrt{29}}2=5.193,\qquad
h=1+\frac5{\sqrt{29}}=1.928 .
\]

The tracer diffusivity is \(5.193^2D_i=3.08\times10^{-17}\ \mathrm{m^2/s}\). Multiplication by \(h\) gives

\[
D_{\rm chem}=5.95\times10^{-17}\ \mathrm{m^2/s}
=5.95\times10^{-13}\ \mathrm{cm^2/s}.
\]

This is 52 times \(D_i\), and the heavy-doping expansion gives \(2(25+1)=52\) as well. At \(C=10^{24}\ \mathrm{m^{-3}}\) the value is \(1.327\times10^{-18}\ \mathrm{m^2/s}\), or \(1.16D_i\), against 1.15 from the light-doping expansion.

Even at the highest doping only about three donors in ten thousand are paired. The rise of this very small mobile fraction supplies a factor 27 of the enhancement; the factor \(h\) supplies the rest.

**A diffusing profile.** The coupled transport equations for D⁺, (DV)⁻ and V²⁻ were integrated for 3600 s with a surface donor density of \(5\times10^{25}\ \mathrm{m^{-3}}\). They contain finite reaction rates, drift and neutrality including all three species. The surface is held at equilibrium, and the far end of the layer is closed.

Dividing the donor flux by the gradient gives a diffusivity that does not presuppose the formula for \(D_{\rm chem}\). For fast vacancies, with diffusivity \(D_V=10^{-10}\ \mathrm{m^2/s}\):

| \(C\) (10²⁵ m⁻³) | from flux (10⁻¹⁷ m²/s) | \(D_{\rm chem}\) | \(D^*\) |
|---|---|---|---|
| 1.23 | 0.558 | 0.557 | 0.366 |
| 2.51 | 1.67 | 1.67 | 0.937 |
| 4.51 | 4.86 | 4.88 | 2.55 |

All diffusivities in the table have the same unit. The largest deviation from \(D_{\rm chem}\), relative to \(D_{\rm chem}\), is 0.31 % over the compared range, from \(C=n_i\) to just below the surface density. In the last row the flux value is 1.91 times the tracer value, so \(h\) cannot be left out.

**Is the profile smooth enough?** Because \(D_{\rm chem}\) depends on \(C\) alone and the surface density is fixed, the profile in a deep crystal depends on \(x/\sqrt t\). A point of fixed density at depth \(x\) moves at speed \(v=x/(2t)\). The density \(C=n_i\) lies at 506 nm, so

\[
v\approx\frac{506\ \mathrm{nm}}{7200\ \mathrm{s}}=0.070\ \mathrm{nm/s}.
\]

If the leading part of the profile moves almost rigidly, the flux through a point supplies the advance of everything beyond it, \(J\approx vC\). The decay length is then \(C/|\nabla C|\approx D_{\rm chem}/v\). At \(C=n_i\), \(D_{\rm chem}=4.33\times10^{-18}\ \mathrm{m^2/s}\) gives about 60 nm. In the dilute tail \(D_i\) with the same speed gives about 16 nm; deeper points move faster, and the length falls to about 13 nm near \(C=10^{-3}n_i\).

These estimates exceed the pair path \(\lambda=1\) nm, as local pairing requires. They also exceed the Debye length \(\sqrt{\varepsilon kT/[e^2(n+p)]}\), at most about 2 nm here for a relative permittivity of 16, as local neutrality requires. They also show why the front is steep: diffusion becomes slow where the donor density, and hence \(n\), is low.

## 5. Let the vacancies fall out of equilibrium

Each pair carries a vacancy inward. When it dissociates, the vacancy must return to the surface unless something in the bulk absorbs it. If the return is slow, vacancies accumulate.

Define the supersaturation \(S\) by

\[
C_V=S\,C_{Vi}\left(\frac{n}{n_i}\right)^2 .
\]

Pairing is still fast, so \(C_p=KCC_V=r_i(n/n_i)^2SC\). In one dimension, with a prime for \(d/dx\), the pair flux becomes

\[
J=-D_i\frac{n}{n_i^2}(SCn)'
=-D_i\left(\frac{n}{n_i}\right)^2(ShC'+CS').
\]

The free vacancy has charge \(-2e\). Its diffusion and drift combine to

\[
J_V=-D_Vn^2\left(\frac{C_V}{n^2}\right)'
=-D_VC_{Vi}\left(\frac{n}{n_i}\right)^2S'.
\]

Vacancies, free and paired together, are conserved in a crystal without bulk sinks. Once the region ahead of the front has filled with vacancies, the passing front changes \(C_V\) and \(C_p\) far less than it changes \(C\), so their storage is neglected. With no vacancy flux at the far end, this gives \(J+J_V=0\). The common factor \((n/n_i)^2\) cancels:

\[
(D_VC_{Vi}+D_iC)S'=-D_iShC'.
\]

Introduce

\[
\beta=\frac{D_iC}{D_VC_{Vi}} .
\]

Then \(CS'=-[\beta/(1+\beta)]ShC'\). Since \(1-\beta/(1+\beta)=1/(1+\beta)\), substitution into \(J\) gives

\[
D_{\rm eff}=D_{\rm chem}\frac{S}{1+\beta}.
\]

Dividing the balance by \(S\) and integrating from the surface, where \(C=C_s\) and \(S=1\), gives

\[
\ln S(C)=\int_C^{C_s}\frac{D_i h(C')}{D_VC_{Vi}+D_iC'}\,dC' ,
\]

where \(C'\) is now the integration variable.

**Fast-vacancy limit.** Since \(h\le2\), the integral gives \(S\le[(1+\beta_s)/(1+\beta)]^2\), with \(\beta_s\) the surface value of \(\beta\). Hence \(\beta_s\ll1\) brings back \(D_{\rm chem}\). In the run above \(\beta_s=0.00166\), which bounds \(S\) by 1.0033; the largest value over the compared range is 1.0023.

**Slow vacancies.** Reducing \(D_V\) to \(2\times10^{-13}\ \mathrm{m^2/s}\), with \(C_{Vi}=3.455\times10^{20}\ \mathrm{m^{-3}}\), gives

\[
\beta_s=\frac{1.144\times10^{-18}\times5\times10^{25}}
{2\times10^{-13}\times3.455\times10^{20}}=0.83 .
\]

At \(C=4.49\times10^{25}\ \mathrm{m^{-3}}\), \(\beta=0.744\) and \(S=1.095\). The factor \(S/(1+\beta)=0.63\) reduces the diffusivity. At \(1.21\times10^{25}\ \mathrm{m^{-3}}\), \(\beta=0.201\) and \(S=2.12\), and the factor 1.77 raises it.

The gradient of \(S\) opposes the inward pair flux at every depth, cancelling the fraction \(\beta/(1+\beta)\) of the term \(ShC'\), while the accumulated vacancies make more pairs through the factor \(S\). The first effect wins near the surface and the second farther in; they balance where \(S=1+\beta\), at \(C\approx2.9\times10^{25}\ \mathrm{m^{-3}}\). The integrated transport equations agree with the formula for \(D_{\rm eff}\) within 0.13 % of its value over the compared range.

The density dependence is flattened. Between these two densities the diffusivity rises by a factor 3.1, compared with 8.7 over nearly the same range when vacancies are fast. Yet \(C=n_i\) lies at 490 nm instead of 506 nm. In this example the depth at that one density hardly reveals the failure of vacancy equilibrium; the shape of the whole profile carries the information.

## 6. What an observed square does and does not establish

Within this model, a tracer diffusivity proportional to \(n^2\) identifies \(1-q=2\), and so a singly negative pair. The inference needs \(D_p\) independent of \(n\), one dominant pair charge and vacancies at equilibrium. A chemical profile must be analysed with \(h\) included, since \(h\) itself changes with doping.

The closed formulas also need nondegenerate carriers and a fixed \(n_i\). In real germanium at 1000 K the lowest conduction valleys have an effective density of states of about \(6\times10^{25}\ \mathrm{m^{-3}}\), close to the highest electron density used here, \(5.2\times10^{25}\ \mathrm{m^{-3}}\). Boltzmann statistics are then inaccurate: the Fermi level rises faster with \(n\) than they allow. If only these valleys are counted, as one parabolic band with \(n_i\) and \(D_i\) fixed, the tracer diffusivity at that density is about 1.6 times the value given above. Higher valleys also hold electrons at this temperature and make the correction smaller. In either case the apparent power of \(n\) exceeds two, and \(h\) can exceed 2. A doping-dependent gap also changes \(n_i\). Clusters with more than one donor would remove donors from the balance \(C_p=KCC_V\). None of these effects is contained in the numbers above. The full numerical output follows.

## Numbers as computed

```
T = 1000 K, kT = 0.08617 eV
n_i = 1.0e+25 m^-3, sites N = 4.0e+28 m^-3, Z = 4
G_V = 1.6 eV, G_b = 0.5 eV
D_p = 1.0e-13 m^2/s, b = 1.0e+05 1/s
C_Vi = 3.455e+20 m^-3, K = 3.310e-26 m^3
r_i = 1.144e-05, D_i = 1.144e-18 m^2/s
pair path lambda = 1.00 nm
Counted equilibrium: C_D [m^-3], n/n_i, C_p/C, formula
  1.0e+24 1.0512 1.2638e-05 1.2638e-05
  1.0e+25 1.6179 2.9935e-05 2.9935e-05
  5.0e+25 5.1878 3.0780e-04 3.0780e-04
pair charge -1: exponent of n = 2.0000
pair charge +0: exponent of n = 1.0000
pair charge +1: exponent of n = -0.0000
C [m^-3], n/n_i, h, D_tracer, D_chem [m^2/s], walk D
  1.0e+24 1.0512 1.0499 1.264e-18 1.327e-18 1.264e-18
  1.0e+25 1.6180 1.4472 2.994e-18 4.333e-18 2.994e-18
  5.0e+25 5.1926 1.9285 3.084e-17 5.947e-17 3.082e-17
walk D/D_i at k*lambda = 1: 0.5000
Transport: C_s = 5.0e+25 m^-3, t = 3600 s
fast D_V = 1.0e-10 m^2/s, surface beta = 0.00166
  C [m^-3], D from flux, D_chem, D_tracer [m^2/s]
  1.229e+25 5.581e-18 5.574e-18 3.658e-18
  2.512e+25 1.669e-17 1.669e-17 9.367e-18
  4.507e+25 4.862e-17 4.875e-17 2.547e-17
  largest deviation from D_chem = 0.31 %
  largest S = 1.0023
  depth where C = n_i: 506 nm
slow D_V = 2.0e-13 m^2/s, surface beta = 0.828
  C [m^-3], S flux run, S formula, D from flux, D formula
  1.212e+25 2.122 2.122 9.669e-18 9.677e-18
  2.484e+25 1.622 1.622 1.879e-17 1.881e-17
  4.492e+25 1.095 1.095 3.037e-17 3.041e-17
  largest deviation: D 0.13 %, S 0.03 %
  depth where C = n_i: 490 nm
```
